# The Zeldovich Factor from the Curvature of a Three-Dimensional Nucleation Barrier

**Q.** An amorphous oxide film made by atomic layer deposition is annealed, and crystalline islands appear at its lower interface. I am told that their rate contains, besides the Boltzmann factor of a barrier $W$, a dimensionless factor that depends only on $W/kT$ and the critical size. Why should a barrier height know anything about a prefactor?

**A.** Height and curvature are separate properties of a general function. They become linked when the free energy has a restricted form, so that form must be stated first. Let a nucleus contain $i$ formula units. Converting one unit from amorphous to crystalline lowers the bulk free energy by $\Delta\mu>0$, and the nucleus has interfaces whose area grows as $i^{2/3}$ if its shape is fixed:

$$G(i)=-i\,\Delta\mu+a\,i^{2/3},\qquad a>0 .$$

This is the capillarity model: $\Delta\mu$ and the interface energies per area do not depend on size, and the contact line carries no energy of its own. The algebra holds in atomic units, with $kT$ kept as an energy; numbers are in eV and Å.

**Q.** The island sits on a substrate. It has a curved face, a flat face and an edge. Does one coefficient $a$ really cover that?

**A.** Take a spherical cap of radius of curvature $r$ and contact angle $\theta$, with $c=\cos\theta$. Integrating circular slices from the substrate plane to the top gives

$$V=\pi\int_{rc}^{r}(r^2-z^2)\,dz
=\pi r^3\left[(1-c)-\frac{1-c^3}{3}\right]=\frac{\pi q r^3}{3},$$

where $q=2-3c+c^3$. The curved area is $2\pi r^2(1-c)$ and the base area is $\pi r^2(1-c^2)$.

The base replaces amorphous–substrate interface by crystal–substrate interface. Force balance along the substrate (Young's condition) reads $\gamma_{as}=\gamma_{cs}+\gamma c$, where $\gamma$ belongs to the crystal–amorphous interface. Each unit of base area therefore contributes $\gamma_{cs}-\gamma_{as}=-\gamma c$, and the total is

$$E_s=\gamma\pi r^2\left[2(1-c)-c(1-c^2)\right]=\pi q\gamma r^2 .$$

The same $q$ appears in volume and energy. With volume $\Omega$ per unit, $V=i\Omega$ gives $r=(3\Omega i/\pi q)^{1/3}$. Substitution yields

$$a=\pi q\gamma\left(\frac{3\Omega}{\pi q}\right)^{2/3}
=\gamma(\pi q)^{1/3}(3\Omega)^{2/3}.$$

The substrate changes the value of $a$ and leaves the exponent $2/3$ alone.

**Q.** Then locate the top, and show me how curvature and height become tied.

**A.** Setting the first derivative to zero at $i^*$ gives

$$\Delta\mu=\tfrac23\,a\,i^{*-1/3}
\quad\Rightarrow\quad
i^*=\frac{8a^3}{27\,\Delta\mu^3}.$$

Multiplying the first relation by $i^*$ gives $i^*\Delta\mu=\frac23a\,i^{*2/3}$. Hence

$$W=G(i^*)=\left(1-\tfrac23\right)a\,i^{*2/3}
=\tfrac13a\,i^{*2/3}=\tfrac12 i^*\Delta\mu .$$

The second derivative comes from the surface term, because the bulk term is linear:

$$G''(i^*)=\tfrac23\left(-\tfrac13\right)a\,i^{*-4/3}
=-\frac29\,\frac{a\,i^{*2/3}}{i^{*2}}
=-\frac29\,\frac{3W}{i^{*2}}=-\frac{2W}{3i^{*2}} .$$

No expansion has been made here. The linear term and the single power $2/3$ leave two parameters, $a$ and $\Delta\mu$, and these can be traded for $W$ and $i^*$. The curvature is then fixed.

Inserting $i^{-1/3}=(3\Omega/\pi q)^{1/3}/r$ in the stationarity condition also gives $\Delta\mu=2\gamma\Omega/r^*$, so $r^*=2\gamma\Omega/\Delta\mu$. The contact angle cancels from the critical radius, though not from $i^*$ or $W$.

**Q.** A curvature is still not a rate. Where does a prefactor enter?

**A.** Let nuclei gain or lose one unit at a time. A nucleus of size $i$ gains a unit at rate $\beta_i$ and loses one at rate $\alpha_i$. If $N_i$ is the density of nuclei of size $i$, the net flux from $i$ to $i+1$ is

$$J=\beta_iN_i-\alpha_{i+1}N_{i+1},$$

and in a steady state it is the same for every $i$. Define the reference distribution $n_i=N_0e^{-G(i)/kT}$, with $N_0$ a site density. Detailed balance requires zero net flux in that distribution, so $\alpha_{i+1}=\beta_in_i/n_{i+1}$. Therefore

$$\frac{J}{\beta_in_i}=\frac{N_i}{n_i}-\frac{N_{i+1}}{n_{i+1}} .$$

The right side telescopes when summed. Hold the smallest nuclei at their reference density, $N_1=n_1$, and remove nuclei on reaching a large size $M$, so $N_M=0$. Then

$$\frac1J=\sum_{i=1}^{M-1}\frac{1}{\beta_in_i}
=\sum_{i=1}^{M-1}\frac{e^{G(i)/kT}}{\beta_iN_0}.$$

This is a set of resistances in series. The largest ones lie near the top of the barrier, where the reference density is lowest.

**Q.** So the answer should be $\beta^*n^*$, the attachment rate times the density at the top. Why any further factor?

**A.** Because several sizes near the top have comparable resistance. Write $\beta^*$ for the attachment rate at $i^*$ and $n^*=N_0e^{-W/kT}$. Define $Z$ by $J=Z\beta^*n^*$. To second order about the top,

$$\frac{G(i)}{kT}\simeq\frac{W}{kT}-\frac{|G''(i^*)|}{2kT}(i-i^*)^2 .$$

If $\beta_i$ varies little across this region, the sum becomes a Gaussian integral:

$$\frac1J\simeq\frac{1}{\beta^*n^*}
\int_{-\infty}^{\infty}e^{-|G''|x^2/(2kT)}dx
=\frac{1}{\beta^*n^*}\sqrt{\frac{2\pi kT}{|G''|}} .$$

Comparison with the definition of $Z$, followed by the curvature identity, gives

$$Z=\sqrt{\frac{|G''(i^*)|}{2\pi kT}}
=\sqrt{\frac{1}{2\pi kT}\,\frac{2W}{3i^{*2}}}
=\frac{1}{i^*}\sqrt{\frac{W}{3\pi kT}} .$$

Thus $1/Z$ is the effective number of top-level resistances in series. The Gaussian exponent is $-\pi Z^2(i-i^*)^2$, so in this approximation $G$ has fallen by $kT$ at a distance $1/(\sqrt\pi Z)$ from the top.

**Q.** You replaced a sum over integers by an integral, with a critical size that need not be an integer. How much does that cost?

**A.** For the Gaussian itself, Poisson summation gives

$$\sum_i e^{-\pi Z^2(i-i^*)^2}
=\frac1Z\left[1+2\sum_{m\ge1}e^{-\pi m^2/Z^2}\cos(2\pi mi^*)\right].$$

The integral is the first term. For small $Z$ the relative error is at most about $2e^{-\pi/Z^2}$. Even at $Z=0.8$, with an integer $i^*$, direct summation gives an error of 1.5%. For the barrier worked out below, where $Z$ is near 0.13, this error is negligible and the shape of the barrier away from its parabola matters more.

**Q.** Then compute that error. The attachment rate also changes with size, and you froze it.

**A.** Let $\beta_i\propto i^{2/3}$, as for attachment over the curved face. Put $g=W/kT$ and $i=i^*(1+u)^3$. Since $i^*\Delta\mu=2W$ and $a\,i^{*2/3}=3W$,

$$\frac{G}{kT}=g\left[3(1+u)^2-2(1+u)^3\right]
=g\left(1-3u^2-2u^3\right);$$

the linear terms $6u-6u$ cancel, as they must at a maximum. The measure is $di=3i^*(1+u)^2du$, and $\beta^*/\beta_i=(1+u)^{-2}$. The two powers of $1+u$ cancel, leaving

$$\frac{\beta^*n^*}{J}\simeq3i^*\int e^{-3gu^2-2gu^3}du .$$

Dropping the cubic term gives $3i^*\sqrt{\pi/(3g)}=i^*\sqrt{3\pi/g}=1/Z$, as before. Now expand $e^{-2gu^3}=1-2gu^3+2g^2u^6-\dots$. The odd term integrates to zero. In the Gaussian average $\langle u^2\rangle=1/(6g)$, so $\langle u^6\rangle=15/(6g)^3$, and the correction is

$$2g^2\,\frac{15}{216\,g^3}=\frac{5}{36\,g}.$$

The next even term scales as $g^4\langle u^{12}\rangle\sim g^{-2}$. Therefore

$$J=\frac{Z\beta^*n^*}{1+\dfrac{5kT}{36W}+O\!\left((kT/W)^2\right)} .$$

The coefficient $5/36$ belongs to this attachment law. The expansion needs $W\gg kT$ and a top well separated from $i=1$; otherwise the missing lower part of the integral matters.

**Q.** Put numbers in. I want to see whether the top is broad enough for any of this to mean something.

**A.** Take rough values for crystallization at the lower interface of an amorphous TiO$_2$ film: $\gamma=0.025$ eV/Å$^2$, $\Omega=34$ Å$^3$, $\Delta\mu=0.25$ eV per formula unit, $\theta=80^\circ$ and $T=650$ K. Then $kT=0.0560$ eV and $q=1.484$. The surface coefficient is

$$a=0.025\,(\pi\times1.484)^{1/3}(3\times34)^{2/3}=0.912\ \text{eV}.$$

The critical radius is $r^*=2(0.025)(34)/0.25=6.80$ Å, or 0.680 nm. The critical size and barrier are

$$i^*=\frac{8(0.9118)^3}{27(0.25)^3}=14.4,\qquad
W=\tfrac12(14.375)(0.25)=1.797\ \text{eV},$$

with $W=0.0660$ hartree. Hence $W/kT=32.1$ and

$$Z=\frac{1}{14.375}\sqrt{\frac{32.08}{3\pi}}=0.128 .$$

The steady-state equations for the discrete populations, solved as a linear system with nuclei removed at $M=60$, give $Z=0.1278$. That is 0.9955 of the formula's value; the first correction predicts 0.9957. Moving $M$ from 40 to 60 changes the numerical result by a relative $1.5\times10^{-10}$.

The Gaussian half-width is $1/(\sqrt\pi Z)=4.40$ units. In the full $G(i)$, the points one $kT$ below the top are 10.28 and 19.07. Half their separation is 4.39, but their midpoint lies 0.30 above $i^*$.

**Q.** Why is the midpoint displaced if the top is at $i^*$?

**A.** The barrier is asymmetric. The two points obey $3u^2+2u^3=1/g$. With $s=1/\sqrt{3g}$, the first two terms of the roots are $u=\pm s-s^2/3$. To second order,

$$\frac{i}{i^*}=1+3u+3u^2=1\pm3s-s^2+3s^2=1\pm3s+2s^2 .$$

The midpoint shift is $2s^2i^*=2i^*/(3g)$, which equals 0.30 here. The half-width remains $3si^*=1/(\sqrt\pi Z)$ to this order.

**Q.** People say a critical nucleus has an even chance of growing. Does your steady state support that?

**A.** Let $p_i$ be the probability that a nucleus of size $i$ returns to size 1 before reaching $M$. Its next step gives

$$(\alpha_i+\beta_i)p_i=\alpha_ip_{i-1}+\beta_ip_{i+1},\qquad p_1=1,\quad p_M=0.$$

The steady-state balance for $N_i$ is $\beta_{i-1}N_{i-1}+\alpha_{i+1}N_{i+1}=(\alpha_i+\beta_i)N_i$. Insert $N_i=n_ip_i$ and use detailed balance in the forms $\beta_{i-1}n_{i-1}=\alpha_in_i$ and $\alpha_{i+1}n_{i+1}=\beta_in_i$. Division by $n_i$ gives the equation for $p_i$. The boundary values agree too, so $p_i=N_i/n_i$.

Summing the flux relation from $i$ to $M-1$ gives $p_i=J\sum_{j=i}^{M-1}1/(\beta_jn_j)$: the fraction of the total resistance still ahead. In the integral, the sum starts half a step below $i$. The leading result is

$$p_i\simeq\tfrac12\operatorname{erfc}\!\left[\sqrt{3g}\,(y-1)\right],
\qquad y^3=\frac{i-\frac12}{i^*}.$$

This gives 0.613 at $i=14$ and 0.484 at $i=15$; solving the discrete equations gives 0.593 and 0.464. An even chance is therefore a good description near the top, with small shifts from the discrete step and the asymmetry.

**Q.** How much does $Z$ matter beside an exponential of $-32$?

**A.** It lowers this rate by a factor of about 8. At fixed temperature, that is equivalent to raising the barrier by $-kT\ln Z=0.115$ eV, about 6% of $W$.

The sensitivities are unequal. At fixed shape, $\Delta\mu$ and $T$, $W\propto\gamma^3$ and $i^*\propto\gamma^3$, so $Z\propto\gamma^{-3/2}$. A 10% increase in $\gamma$ raises $W$ to 2.39 eV and multiplies $Z$ by 0.867, while the Boltzmann factor is multiplied by $2.4\times10^{-5}$. If the two substrate interface energies are held fixed instead of the shape, Young's angle opens to $80.9^\circ$ and $W$ rises to 2.47 eV. An accurate $Z$ does not rescue a rate with an uncertain interface energy.

**Q.** What happens under stronger driving? Small nuclei ought to break the theory.

**A.** At fixed $a$ and $T$, $i^*\propto\Delta\mu^{-3}$ and $W\propto\Delta\mu^{-2}$. Thus $Z\propto\Delta\mu^{-1+3}=\Delta\mu^2$: stronger driving makes the top narrower in $i$.

| $\Delta\mu$ (eV) | $i^*$ | $W/kT$ | $Z$ | discrete/$Z$ |
|---:|---:|---:|---:|---:|
| 0.15 | 66.5 | 89.1 | 0.046 | 0.998 |
| 0.25 | 14.4 | 32.1 | 0.128 | 0.996 |
| 0.40 | 3.5 | 12.5 | 0.329 | 0.988 |

The formula still follows the discrete sum to about 1.2% in the last row. That agreement concerns summation within the assumed $G(i)$. It does not justify a spherical cap with a macroscopic interface energy when the nucleus has three or four formula units. Such a case needs energies for individual clusters.

As $\Delta\mu\to0$ at fixed $a$ and $T$, both $W$ and $i^*$ diverge and $Z\to0$. The asymptotic formula improves, but the rate vanishes through its exponential.

**Q.** Islands in deposition can be one layer high. May I use the same $3\pi$ there?

**A.** No. For a disc of fixed height the edge grows as $i^{1/2}$, while the flat faces grow as $i$, so their energy can be absorbed in $\Delta\mu$. More generally, let $G=-i\Delta\mu+a\,i^m$ with $0<m<1$, and write $A=a\,i^{*m}$. Stationarity gives $i^*\Delta\mu=mA$, hence $W=(1-m)A$. Also

$$i^{*2}G''(i^*)=m(m-1)A=-mW,$$

so

$$Z=\frac1{i^*}\sqrt{\frac{mW}{2\pi kT}} .$$

For $m=2/3$ this returns $3\pi$; for $m=1/2$ the denominator is $4\pi kT$. Using the three-dimensional formula for a disc, with the disc's own $W$ and $i^*$, overestimates $Z$ by a factor of $\sqrt{4/3}=1.155$.

**Q.** A three-dimensional island has an edge energy too. You removed it by assumption.

**A.** Hold $\theta$ at its Young value, neglecting the shift of angle that a line energy would itself cause. Then restore the edge energy as $b\,i^{1/3}$, because the contact line has length $2\pi r\sin\theta$. At the new maximum let $A=a\,i^{*2/3}$ and $B=b\,i^{*1/3}$. Then $i^*\Delta\mu=(2A+B)/3$, and

$$W=A+B-\frac{2A+B}{3}=\frac{A+2B}{3},\qquad
i^{*2}G''=-\frac29(A+B).$$

The old formula would use $2W/3=\frac29(A+2B)$ in place of $\frac29(A+B)$. Hence

$$\frac{Z_{\rm true}}{Z_{\rm formula}}=\sqrt{\frac{A+B}{A+2B}} .$$

For assumed line tensions of $-0.005$ and $+0.005$ eV/Å, this ratio is 1.021 and 0.982. The barriers become 1.59 and 2.01 eV. If the angle is allowed to relax, it moves to $78.3^\circ$ and $81.7^\circ$ at the top; the ratios then change by less than 0.001 and the barriers by less than 0.002 eV. Again the larger effect is in the exponential: each shift is nearly $4kT$.

**Q.** How close is all this to a real annealed film?

**A.** The example represents an anneal at several hundred kelvin. It also assumes a steady state: for these inputs the slowest transient in the size distribution decays with a time constant of about $10/\beta^*$, and if only monomers are present at the start, the flux at $M=60$ lags by about $53/\beta^*$ and comes within 1% of its steady value near $95/\beta^*$. The anneal must last much longer than these times. Its $\gamma$, $\Delta\mu$ and $\theta$ are rough inputs, and $W$ is a model estimate. The critical cap is 5.6 Å high, so it would fit within a film a few nanometres thick, but it is small enough to make a size-independent $\gamma$ doubtful. Density change also strains a real film. For a volume misfit $\delta=0.05$ and a bulk modulus $K=1$ eV/Å$^3$, both rough, forcing the crystal uniformly into its original hole costs $\frac12K\delta^2\Omega=0.0425$ eV per unit. Within linear elasticity this rigid-surroundings state is an upper bound, since relaxation can only lower the energy. At that bound $\Delta\mu$ falls to 0.2075 eV, $W$ rises to 2.61 eV and $Z$ falls to 0.088. Strain energy proportional to $i$ keeps the formula intact, but can change the rate by orders of magnitude.

**Q.** Real crystals have facets, and attachment need not follow your area law. Do those also preserve the formula?

**A.** A fixed faceted shape does, because its surface energy still scales as $i^{2/3}$. Its barrier may differ greatly: since $W=4a^3/(27\Delta\mu^2)$, a free cube has $6/\pi=1.91$ times the barrier of a free sphere at equal $\gamma$, $\Omega$ and $\Delta\mu$.

For attachment, consider $\beta_i=\nu i^{2/3}e^{-[G(i+1)-G(i)]/(2kT)}$, which divides each energy step equally between attachment and detachment. With the rate referred to $\nu i^{*2/3}n^*$, the discrete sum gives 0.985 times the formula's $Z$. For these inputs, that change is small beside the uncertainty in $W$. Temperature also enters $Z$ weakly: at fixed $W$ and $i^*$ it varies as $T^{-1/2}$, from 0.134 at 600 K to 0.124 at 700 K. In a real film $\Delta\mu$ also depends on temperature, which changes $W$ and $i^*$ and can alter $Z$ by a comparable amount.

## Numbers as computed

```
interface energy gamma (rough) = 0.025 eV/A^2
volume per formula unit (rough) = 34.0 A^3
driving free energy (rough) = 0.250 eV per unit
contact angle = 80.0 deg
temperature = 650 K; kT = 0.05601 eV
cap factor q = 1.4843; surface coefficient a = 0.9118 eV
critical radius = 6.80 A = 0.680 nm
critical cap height = 5.62 A
critical size i* = 14.375 units
barrier W = 1.7968 eV = 0.06603 hartree
W/kT = 32.079
curvature -2W/(3 i*^2) = -0.005797 eV
Z from formula = 0.12834
Z from finite differences = 0.12835
Z from master equation = 0.12777
master/formula = 0.99554
predicted 1/(1+5kT/(36W)) = 0.99569
relative shift, largest size 40 to 60 = -1.5e-10
Gaussian sum error 2exp(-pi/Z^2) = 3.0e-83
Gaussian sum error at Z=0.8 = 0.01476
half width 1/(sqrt(pi) Z) = 4.396 units
G = W-kT at i = 10.280 and 19.067
population ratio N/n at i=13: 0.7167
population ratio N/n at i=14: 0.5933
population ratio N/n at i=15: 0.4643
population ratio N/n at i=16: 0.3425
barrier rise equivalent to Z = 0.1150 eV
disc: 3 pi formula / true Z = 1.1547
line tension -0.005 eV/A: i*=13.53, W=1.589 eV
   true Z=0.1309, true/formula=1.0214
line tension +0.005 eV/A: i*=15.22, W=2.009 eV
   true Z=0.1259, true/formula=0.9821
bulk modulus (rough) = 1.0 eV/A^3
volume misfit (rough) = 0.05
strain upper bound = 0.0425 eV per unit
with strain: i*=25.14, W=2.608 eV, Z=0.0884
gamma +10%: W=2.392 eV, Z ratio=0.8668
gamma +10%: Boltzmann factor ratio=2.45e-05
free cube/free sphere barrier ratio = 1.9099
equal-sharing attachment: Z/formula = 0.9848
T=600 K, same W: W/kT=34.75, Z=0.1336
T=700 K, same W: W/kT=29.79, Z=0.1237
dmu=0.15 eV: i*=66.55, W/kT=89.11, Z=0.0462, discrete/Z=0.9984
dmu=0.25 eV: i*=14.37, W/kT=32.08, Z=0.1283, discrete/Z=0.9955
dmu=0.40 eV: i*=3.51, W/kT=12.53, Z=0.3286, discrete/Z=0.9880
```
